# Fano's Model: Shift, Width, Modified Discrete State and Asymmetry Parameter: test program

```python
# Fano model: discrete state phi (energy Ephi) coupled by V(E)=<E|H|phi> to one continuum.
# Claims under test (P = principal value, T = dipole operator, d(E)=<E|T|i>):
#   F=P int |V|^2/(E-E'), Gamma=2 pi |V|^2, eps=(E-Ephi-F)/(Gamma/2)=-cot(Delta)
#   Psi_E = sin(Delta)/(pi V) Phi - cos(Delta)|E>,  Phi = phi + P int V(E')|E'>/(E-E')
#   |<Psi|T|i>|^2/|d|^2 = |q+eps|^2/(1+eps^2),      q = <Phi|T|i>/(pi V* d)
# Continuum: semi-infinite chain, site energy Ec, hopping -t, E=Ec-2t cos k,
# <n|E>=sin(nk)/sqrt(pi t sin k). phi couples to sites 1,2 with v=(v1,v2);
# dipoles d=(d_phi,d_1,d_2). Independent road: diagonalisation of finite chains.
# Units: eV, e*a0; time in hbar/eV.
import numpy as np
import sympy as sp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn
from scipy.constants import hbar, e as qe

pi = np.pi
Ec, t = 10.0, 5.0
gx, gw = np.polynomial.legendre.leggauss(80)
k_of = lambda E: np.arccos((Ec - E) / (2 * t))
site = lambda n, k: np.sin(n * k) / np.sqrt(pi * t * np.sin(k))
mix = lambda c, k: c[0] * site(1, k) + c[1] * site(2, k)

def pv(f, E):
    # P int f(E')/(E-E') dE' over the band by subtraction; f is given as a function of k
    k = k_of(E)
    kk = np.concatenate([k * (gx + 1) / 2, k + (pi - k) * (gx + 1) / 2])
    ww = np.concatenate([k * gw / 2, (pi - k) * gw / 2])
    diff = -4 * t * np.sin((kk + k) / 2) * np.sin((kk - k) / 2)
    reg = np.sum(ww * (f(kk) - f(k)) * 2 * t * np.sin(kk) / diff)
    return reg + f(k) * np.log((E - Ec + 2 * t) / (Ec + 2 * t - E))

def fano(E, Ephi, v, d):
    k = k_of(E)
    V, dc = mix(v, k), mix(d[1:], k)
    F = pv(lambda x: abs(mix(v, x))**2, E)
    G = 2 * pi * abs(V)**2
    eps = (E - Ephi - F) / (G / 2)
    dPhi = d[0] + pv(lambda x: np.conj(mix(v, x)) * mix(d[1:], x), E)
    q = dPhi / (pi * np.conj(V) * dc)
    ratio = abs(q + eps)**2 / (1 + eps**2)
    return dict(k=k, V=V, dc=dc, F=F, G=G, eps=eps, D=pi / 2 + np.arctan(eps), dPhi=dPhi,
                q=q, ratio=ratio, sig=ratio * abs(dc)**2,
                a2=G / (2 * pi) / ((E - Ephi - F)**2 + G**2 / 4))

def level_density(E):
    j = np.arange(len(E))
    return 1.0 / CubicSpline(j, E)(j, 1)

def compare(E, U, N, Ephi, v, d, idx):
    # finite-chain eigenpairs against the continuum formulas; tolerance set by spline density
    rho = level_density(E)
    err = np.zeros(4)
    smax = 0.0
    for j in idx:
        r = fano(E[j], Ephi, v, d)
        c = U[:6, j] * np.sqrt(rho[j])
        a = np.sin(r['D']) / (pi * r['V'])
        c = c * (a / abs(a)) / (c[0] / abs(c[0]))
        psi = [a * pv(lambda x: mix(v, x) * site(n, x), E[j]) - np.cos(r['D']) * site(n, r['k'])
               for n in range(1, 6)]
        sig = abs(np.conj(c[:3]) @ d)**2
        smax = max(smax, sig)
        err = np.maximum(err, [abs(abs(c[0])**2 / r['a2'] - 1), np.max(abs(c[1:] - np.array(psi))),
                               abs(np.sin(r['k'] * (N + 1) + r['D'])), abs(sig - r['sig'])])
    err[3] /= smax
    assert err[0] < 2e-4 and err[1] < 2e-4 and err[2] < 1e-7 and err[3] < 2e-4
    return err

# product of two principal values, smeared with three Gaussians
gau = lambda x, c, s: np.exp(-((x - c) / s)**2)
hil = lambda x, c, s: 2 * np.sqrt(pi) * dawsn((x - c) / s)   # P int gau(y)/(x-y) dy
assert abs(-quad(lambda y: gau(y, .3, .8), -12, 12, weight='cauchy', wvar=.9)[0] - hil(.9, .3, .8)) < 1e-7
h = 0.05
x = np.arange(-12, 12, h)
y = x + h / 2
pf, pg, ph = (0.2, 1.1), (-0.5, 0.8), (0.6, 1.3)
lhs = h * np.sum(gau(x, *pf) * hil(x, *pg) * hil(x, *ph))
reg = h * h * np.sum(gau(x, *pg)[:, None] * gau(y, *ph)[None, :]
                     * (hil(x, *pf)[:, None] - hil(y, *pf)[None, :]) / (y[None, :] - x[:, None]))
dd = pi**2 * h * np.sum(gau(x, *pf) * gau(x, *pg) * gau(x, *ph))
assert abs(lhs - reg - dd) < 1e-8 and dd > 1

# extrema of the frozen profile
qs, es = sp.symbols('q e', positive=True), sp.symbols('x', real=True)
qs = qs[0]
prof = (qs + es)**2 / (1 + es**2)
assert set(sp.solve(sp.numer(sp.together(sp.diff(prof, es))), es)) == {-qs, 1 / qs}
assert sp.simplify(prof.subs(es, 1 / qs) - 1 - qs**2) == 0

# worked example
Ephi, v1 = 6.0, 1.0
v, d = np.array([v1, 0.0]), np.array([0.3, 1.0, -0.5])
fa = lambda E: fano(E, Ephi, v, d)
for E in (1.0, 5.5, 9.3, 17.0):
    r = fa(E); k = r['k']
    assert abs(r['F'] + v1**2 / t * np.cos(k)) < 1e-10
    assert abs(r['dPhi'] - d[0] + v1 / t * (d[1] * np.cos(k) + d[2] * np.cos(2 * k))) < 1e-10
    assert abs(pi * r['V'] * r['dc'] - v1 / t * (d[1] * np.sin(k) + d[2] * np.sin(2 * k))) < 1e-12
Er = brentq(lambda E: fa(E)['eps'], 4, 8, xtol=1e-13)
R = fa(Er)
s = 1e-4
Fp = (fa(Er + s)['F'] - fa(Er - s)['F']) / (2 * s)
Gp = (fa(Er + s)['G'] - fa(Er - s)['G']) / (2 * s)
assert abs(Fp - v1**2 / (2 * t * t)) < 1e-7
Z = 1 / (1 - Fp)
lam = [z for z in np.roots([v1**2 / t - t, Ec - Ephi, -t]) if z.imag > 0][0]
Ep = Ec - t * (lam + 1 / lam)
Gpole = -2 * Ep.imag
res = 1 / (1 - (v1**2 / t) / (t * (1 - lam**-2)))
Elin = Er - 0.5j * R['G'] / (1 - Fp + 0.5j * Gp)
assert abs(lam) > 1 and abs(Ep - Elin) < 3e-4 and abs(Gpole / (Z * R['G']) - 1) < 1e-3

N = 2000
E, U = eigh_tridiagonal(np.r_[Ephi, np.full(N, Ec)], np.r_[v1, np.full(N - 1, -t)])
win = np.where((E > 2) & (E < 14))[0]
err1 = compare(E, U, N, Ephi, v, d, win[::3])
rho = level_density(E)
# zero of the signed amplitude
amp = (U[:3].T @ d) * np.sign(U[0]) * np.sqrt(rho)
near = np.where((E > 5) & (E < 7))[0]
zeros = CubicSpline(E[near], amp[near]).roots(extrapolate=False)
E0 = brentq(lambda z: fa(z)['q'] + fa(z)['eps'], 5, Er, xtol=1e-12)
assert len(zeros) == 1 and abs(zeros[0] - E0) < 1e-5
# FWHM of the spectral weight of phi
spl = CubicSpline(E[near], U[0, near]**2 * rho[near])
peak = spl(np.linspace(5.7, 6.1, 8001)).max()
half = spl.solve(peak / 2, extrapolate=False)
fwhm = half[1] - half[0]
assert len(half) == 2 and abs(fwhm / (Z * R['G']) - 1) < 2e-3 and abs(fwhm / R['G'] - 1) > 1e-2
# survival probability; band-edge power-law tails limit the accuracy
ts = np.linspace(5, 15, 200)
surv = abs(np.exp(-1j * np.outer(ts, E)) @ U[0]**2)**2
slope, icpt = np.polyfit(ts, np.log(surv), 1)
assert abs(-slope / Gpole - 1) < 1e-3 and abs(np.exp(icpt) / abs(res)**2 - 1) < 3e-3
# maximum of the ratio
opt = minimize_scalar(lambda z: -fa(z)['ratio'], bounds=(Er, 6.6), method='bounded', options={'xatol': 1e-9})
rat = CubicSpline(E[near], amp[near]**2 / mix(d[1:], k_of(E[near]))**2)
assert abs(rat(np.linspace(5.9, 6.3, 8001)).max() + opt.fun) < 1e-3

def band(fun, pts):
    return quad(lambda k: fun(Ec - 2 * t * np.cos(k)) * 2 * t * np.sin(k), 0, pi,
                points=pts, limit=300, epsabs=1e-10)[0]
pts = [R['k'] - .1, R['k'], R['k'] + .1]
norm = band(lambda z: fa(z)['a2'], pts)
def excess(r):
    return r['sig'] - abs(r['dc'])**2
exc = band(lambda z: excess(fa(z)), pts)
assert abs(norm - 1) < 1e-6 and abs(exc - d[0]**2) < 1e-6

# narrow limit: local excess area; errors of order Gamma/window and window/band
vn, dn, En, W = np.array([0.01, 0.0]), np.array([0.003, 1.0, -0.5]), 6.0, 0.005
Ern = brentq(lambda z: fano(z, En, vn, dn)['eps'], 5.99, 6.01, xtol=1e-14)
Rn = fano(Ern, En, vn, dn)
g = Rn['G'] / 2
th = np.arctan(W / g)
area = quad(lambda u: excess(fano(Ern + g * np.tan(u), En, vn, dn)) * g / np.cos(u)**2,
            -th, th, limit=300, epsabs=1e-13)[0]
area_f = pi * g * (Rn['q']**2 - 1) * Rn['dc']**2
assert abs(area / area_f - 1) < 1e-2

# complex couplings to two sites
Ephc, Nc = 8.0, 800
vc = np.array([0.9, 0.6 * np.exp(1.1j)])
dcx = np.array([0.4 * np.exp(0.8j), 1.0, -0.5j])
H = np.diag(np.r_[Ephc, np.full(Nc, Ec)]).astype(complex)
i = np.arange(1, Nc)
H[i, i + 1] = H[i + 1, i] = -t
H[1:3, 0] = vc
H[0, 1:3] = vc.conj()
E2, U2 = eigh(H, subset_by_value=(4, 12))
err2 = compare(E2, U2, Nc, Ephc, vc, dcx, range(5, len(E2) - 5, 2))
Erc = brentq(lambda z: fano(z, Ephc, vc, dcx)['eps'], 7, 9)
qc = fano(Erc, Ephc, vc, dcx)['q']
ratc = abs(U2[:3].conj().T @ dcx)**2 * level_density(E2) / abs(mix(dcx[1:], k_of(E2)))**2
assert abs(qc.imag) > 0.3 and ratc.min() > 0.05

# bound state below the band
Eb0, vb = 1.0, np.array([3.0, 0.0])
kx, kw = np.polynomial.legendre.leggauss(300)
kq, kw = pi * (kx + 1) / 2, pi * kw / 2
wt = kw * mix(vb, kq)**2 * 2 * t * np.sin(kq)
Eq = Ec - 2 * t * np.cos(kq)
Eb = brentq(lambda z: z - Eb0 - np.sum(wt / (z - Eq)), -5, -0.01, xtol=1e-13)
Zb = 1 / (1 + np.sum(wt / (Eb - Eq)**2))
E3, U3 = eigh_tridiagonal(np.r_[Eb0, np.full(300, Ec)], np.r_[vb[0], np.full(299, -t)])
contb = band(lambda z: fano(z, Eb0, vb, d)['a2'], [0.3, 1.0])
assert abs(E3[0] - Eb) < 1e-9 and abs(U3[0, 0]**2 - Zb) < 1e-9 and abs(contb + Zb - 1) < 1e-6

q, Ge = R['q'], Z * R['G']
print(f"inputs: Ec={Ec} t={t} Ephi={Ephi} v={v1} eV; band {Ec-2*t} to {Ec+2*t} eV")
print(f"dipoles d_phi,d_1,d_2 = {d[0]}, {d[1]}, {d[2]} e*a0; chain sites N={N}")
print(f"E_r = {Er:.5f} eV, shift F(E_r) = {R['F']:.5f} eV")
print(f"k_r = {R['k']:.5f}, cos k = {np.cos(R['k']):.5f}, sin k = {np.sin(R['k']):.5f}")
print(f"cos 2k = {np.cos(2*R['k']):.5f}, sin 2k = {np.sin(2*R['k']):.5f}")
print(f"V(E_r) = {R['V']:.5f} eV^(1/2), Gamma(E_r) = {R['G']:.5f} eV")
print(f"F' = {Fp:.5f}, Gamma' = {Gp:.5f}, Z = {Z:.5f}, Z*Gamma = {Ge:.5f} eV")
print(f"pole lambda = {lam.real:.5f} + {lam.imag:.5f} i, |lambda| = {abs(lam):.5f}")
print(f"exact pole = {Ep.real:.5f} - {-Ep.imag:.5f} i eV, Gamma_p = {Gpole:.5f} eV")
print(f"linearised pole = {Elin.real:.5f} - {-Elin.imag:.5f} i eV")
print(f"|residue|^2 = {abs(res)**2:.5f}; fitted intercept = {np.exp(icpt):.5f}")
print(f"decay rate from time evolution = {-slope:.5f} eV/hbar")
print(f"lifetime hbar/Gamma_p = {hbar/(qe*Gpole)*1e15:.4f} fs")
print(f"FWHM of |a|^2 from diagonalisation = {fwhm:.5f} eV")
print(f"|a(E_r)|^2 = {R['a2']:.5f} 1/eV; peak from diagonalisation = {peak:.5f} 1/eV")
print(f"d(E_r) = {R['dc']:.5f} e*a0/eV^(1/2), |d|^2 = {R['dc']**2:.6f} (e*a0)^2/eV")
print(f"<Phi|T|i> = {R['dPhi']:.5f} e*a0, continuum part = {R['dPhi']-d[0]:.5f} e*a0")
print(f"pi V d = {pi*R['V']*R['dc']:.5f} e*a0")
print(f"q(E_r) = {q:.5f}; with bare phi it would be {d[0]/(pi*R['V']*R['dc']):.5f}")
print(f"dq/dE = {(fa(Er+s)['q']-fa(Er-s)['q'])/(2*s):.5f} 1/eV")
print(f"zero: exact {E0:.5f}, diagonalisation {zeros[0]:.5f}, frozen {Er-q*Ge/2:.5f} eV")
print(f"q at the zero = {fa(E0)['q']:.5f}")
print(f"maximum: exact {-opt.fun:.4f} at {opt.x:.5f} eV")
print(f"maximum: frozen {1+q*q:.4f} at {Er+Ge/(2*q):.5f} eV")
print("table: E/eV, eps, Delta/rad, q, exact ratio, frozen ratio")
for Ex in (5.0, 5.5, 5.8, 6.0, 6.2, 6.5, 7.0):
    r = fa(Ex); ef = (Ex - Er) / (Ge / 2)
    print(f"  {Ex:.1f} {r['eps']:8.4f} {r['D']:7.4f} {r['q']:7.4f} {r['ratio']:7.4f} {(q+ef)**2/(1+ef*ef):7.4f}")
print(f"int |a|^2 dE = {norm:.7f}")
print(f"total excess = {exc:.7f}, d_phi^2 = {d[0]**2:.7f} (e*a0)^2")
print("errors real case (|a|^2 rel, psi_n, phase, sigma rel): " + " ".join(f"{z:.0e}" for z in err1))
print("errors complex case: " + " ".join(f"{z:.0e}" for z in err2))
print(f"narrow case: v={vn[0]} eV, d_phi={dn[0]} e*a0, window +-{W} eV")
print(f"  Gamma = {Rn['G']:.4e} eV, q = {Rn['q']:.4f}")
print(f"  area = {area:.4e}, formula = {area_f:.4e} (e*a0)^2")
print(f"complex case: Ephi={Ephc} eV, N={Nc}, v1={vc[0].real:.1f}, |v2|={abs(vc[1]):.1f} eV, arg v2={np.angle(vc[1]):.1f}")
print(f"  |d_phi|={abs(dcx[0]):.1f}, arg={np.angle(dcx[0]):.1f}, d_1={dcx[1].real:.1f}, d_2={dcx[2].imag:.1f}i e*a0")
print(f"  E_r = {Erc:.4f} eV, q = {qc.real:.4f} {qc.imag:+.4f} i, min ratio at the chain levels (4-12 eV) = {ratc.min():.4f}")
print(f"bound case: Ephi={Eb0} v={vb[0]} eV: E_b = {Eb:.5f} eV, Z_b = {Zb:.5f}")
print(f"  continuum weight = {contb:.5f}")
print(f"PV product test: left {lhs:.6f}, regular part {reg:.6f}, pi^2 term {dd:.6f}")
print("verified")
```

It prints:

```
inputs: Ec=10.0 t=5.0 Ephi=6.0 v=1.0 eV; band 0.0 to 20.0 eV
dipoles d_phi,d_1,d_2 = 0.3, 1.0, -0.5 e*a0; chain sites N=2000
E_r = 5.91837 eV, shift F(E_r) = -0.08163 eV
k_r = 1.15036, cos k = 0.40816, sin k = 0.91291
cos 2k = -0.66681, sin 2k = 0.74523
V(E_r) = 0.24108 eV^(1/2), Gamma(E_r) = 0.36516 eV
F' = 0.02000, Gamma' = 0.01788, Z = 1.02041, Z*Gamma = 0.37262 eV
pole lambda = 0.41667 + 0.93169 i, |lambda| = 1.02062
exact pole = 5.91667 - 0.18634 i eV, Gamma_p = 0.37268 eV
linearised pole = 5.91667 - 0.18629 i eV
|residue|^2 = 1.04219; fitted intercept = 1.04218
decay rate from time evolution = 0.37268 eV/hbar
lifetime hbar/Gamma_p = 1.7662 fs
FWHM of |a|^2 from diagonalisation = 0.37259 eV
|a(E_r)|^2 = 1.74338 1/eV; peak from diagonalisation = 1.74342 1/eV
d(E_r) = 0.14268 e*a0/eV^(1/2), |d|^2 = 0.020357 (e*a0)^2/eV
<Phi|T|i> = 0.15169 e*a0, continuum part = -0.14831 e*a0
pi V d = 0.10806 e*a0
q(E_r) = 1.40375; with bare phi it would be 2.77627
dq/dE = -0.27194 1/eV
zero: exact 5.64575, diagonalisation 5.64575, frozen 5.65684 eV
q at the zero = 1.48387
maximum: exact 2.8745 at 6.04561 eV
maximum: frozen 2.9705 at 6.05109 eV
table: E/eV, eps, Delta/rad, q, exact ratio, frozen ratio
  5.0  -5.1962  0.1901  1.7321  0.4286  0.4913
  5.5  -2.2956  0.4108  1.5321  0.0930  0.1173
  5.8  -0.6391  1.0021  1.4370  0.4520  0.4207
  6.0   0.4364  1.9823  1.3820  2.7778  2.8462
  6.2   1.4919  2.5511  1.3329  2.4736  2.5873
  6.5   3.0424  2.8240  1.2687  1.8121  1.9059
  7.0   5.5559  2.9635  1.1831  1.4251  1.4976
int |a|^2 dE = 1.0000000
total excess = 0.0900000, d_phi^2 = 0.0900000 (e*a0)^2
errors real case (|a|^2 rel, psi_n, phase, sigma rel): 9e-08 1e-08 1e-12 3e-08
errors complex case: 7e-06 8e-07 3e-13 5e-06
narrow case: v=0.01 eV, d_phi=0.003 e*a0, window +-0.005 eV
  Gamma = 3.6661e-05 eV, q = 1.3820
  area = 1.1008e-06, formula = 1.1008e-06 (e*a0)^2
complex case: Ephi=8.0 eV, N=800, v1=0.9, |v2|=0.6 eV, arg v2=1.1
  |d_phi|=0.4, arg=0.8, d_1=1.0, d_2=-0.5i e*a0
  E_r = 8.0853 eV, q = 1.0686 +0.9400 i, min ratio at the chain levels (4-12 eV) = 0.3917
bound case: Ephi=1.0 v=3.0 eV: E_b = -0.37163 eV, Z_b = 0.66733
  continuum weight = 0.33267
PV product test: left -0.243388, regular part -5.727710, pi^2 term 5.484323
verified
```
